**Screening by free electrons and by donor occupation**

The program tests $n'=n+(n+N_A)[1-(n+N_A)/N_D]$, where $n$ is the free-electron density and $N_D$, $N_A$ are the donor and acceptor densities. It compares this expression with a numerical derivative of the charge density for four temperatures, three compensations and three donor spectra; the largest relative difference is $2\times10^{-9}$. It also solves the nonlinear radial Poisson equation around a charge of $10^{-3}e$ at 100 K and asserts agreement with the predicted exponential screening within 0.3%, for both mobile and frozen donor occupation. Further assertions cover the freeze-out limit, the second-order response and a case with two donor levels. For rough β-Ga₂O₃ parameters at 100 K, the output gives $n'=7.98\times10^{15}$ cm⁻³ against $n=3.33\times10^{15}$ cm⁻³, and a screening length of 24.4 nm instead of 37.8 nm. At 300 K the two lengths are 29.9 and 30.7 nm. The printed estimates of neglected effects show that the linear, continuous picture is marginal at 100 K.

## Numerical verification

```python
"""Brooks' effective screening density for a nondegenerate n-type semiconductor.

Result under test: a weak static potential phi induces the charge density
    -e^2 phi n_eff/(kT),  n_eff = n + (n + NA) [1 - (n + NA)/ND],
so that a small charge is screened over L = sqrt(eps kT/(e^2 n_eff)).
n: free electrons, ND: donors, NA: filled acceptors (all in cm^-3),
y = e phi/kT, mu: Fermi level in eV from the unperturbed band edge.
Donor levels are lists of (energy in eV, number of states).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq

MASS = 0.28          # density-of-states mass / electron mass
EPS_R = 10.0         # static relative permittivity
DEPTH = 0.045        # donor depth, eV
ND, NA = 2e16, 4e15  # cm^-3
GAP = 4.8            # eV, rough
HOLE_MASS = 10.0     # deliberately large, for an upper estimate of holes


def thermal_energy(T):
    return const.k * T / const.e


def band_states(T, mass=MASS):
    m = mass * const.m_e
    return 2 * (m * const.k * T / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def safe_exp(x):
    return np.exp(np.clip(x, -700, 300))


def electrons(mu, y, T):
    return band_states(T) * safe_exp(mu / thermal_energy(T) + y)


def ionized(mu, y, T, species):
    total = 0.0
    for density, levels in species:
        weight = sum(g * safe_exp((mu - energy) / thermal_energy(T) + y)
                     for energy, g in levels)
        total = total + density / (1 + weight)
    return total


def neutral_state(T, species, acceptors):
    def excess(mu):
        return (electrons(mu, 0.0, T) + acceptors
                - ionized(mu, 0.0, T, species))
    mu = brentq(excess, -1.5, 0.2, xtol=1e-15)
    return mu, electrons(mu, 0.0, T), ionized(mu, 0.0, T, species)


def induced(mu, y, T, species):
    """Extra negative charge density (in units of e) caused by y."""
    return (electrons(mu, y, T) - electrons(mu, 0.0, T)
            - ionized(mu, y, T, species) + ionized(mu, 0.0, T, species))


def numerical_response(mu, T, species, h=1e-4):
    return (induced(mu, h, T, species) - induced(mu, -h, T, species)) / (2 * h)


def brooks(n, donors, acceptors):
    return n + (n + acceptors) * (1 - (n + acceptors) / donors)


def coulomb_length(T, eps_r=EPS_R):
    """Distance in nm at which two unit charges interact with energy kT."""
    return 1e9 * const.e**2 / (4 * np.pi * eps_r * const.epsilon_0
                               * const.k * T)


def screening_length(density, T, eps_r=EPS_R):
    eps = eps_r * const.epsilon_0
    return 1e9 * np.sqrt(eps * const.k * T / (const.e**2 * density * 1e6))


SINGLE = [(ND, [(-DEPTH, 2)])]

# Band density from the density of states.
m_si = MASS * const.m_e
prefactor = (2 * m_si * const.k * 300)**1.5 / (2 * np.pi**2 * const.hbar**3)
integral = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, np.inf)[0]
assert abs(prefactor * integral * 1e-6 / band_states(300) - 1) < 1e-6

# Numerical derivative of the charge against the closed expression.
worst = 0.0
spectra = ([(-0.045, 2)], [(-0.045, 2), (-0.012, 8)], [(-0.110, 4)])
for T in (60, 100, 300, 450):
    for acceptors in (0.0, 0.2 * ND, 0.8 * ND):
        for levels in spectra:
            species = [(ND, levels)]
            mu, n, _ = neutral_state(T, species, acceptors)
            ratio = numerical_response(mu, T, species) / brooks(n, ND, acceptors)
            worst = max(worst, abs(ratio - 1))
assert worst < 1e-6

# Freeze-out: screening survives without free electrons.
mu_cold, n_cold, _ = neutral_state(20, SINGLE, NA)
cold_response = numerical_response(mu_cold, 20, SINGLE)
cold_limit = NA * (1 - NA / ND)
assert n_cold < 1e-6 * NA and abs(cold_response / cold_limit - 1) < 1e-5

# Mass-action relation and second-order term at 100 K.
mu, n, plus = neutral_state(100, SINGLE, NA)
mass_action = band_states(100) / 2 * np.exp(-DEPTH / thermal_energy(100))
assert abs(n * (n + NA) / (ND - NA - n) / mass_action - 1) < 1e-8
P = plus / ND
second = n - ND * P * (1 - P) * (1 - 2 * P)
h = 1e-2
second_num = (induced(mu, h, 100, SINGLE) + induced(mu, -h, 100, SINGLE)) / h**2
assert abs(second_num - second) < 1e-3 * brooks(n, ND, NA)

# Two donor species: single-level expression is an upper bound.
TWO = [(ND / 2, [(-DEPTH, 2)]), (ND / 2, [(-0.110, 2)])]
mu2, n2, _ = neutral_state(100, TWO, NA)
two_true = numerical_response(mu2, 100, TWO)
two_sum = n2
for density, levels in TWO:
    p = ionized(mu2, 0.0, 100, [(density, levels)]) / density
    two_sum += density * p * (1 - p)
two_brooks = brooks(n2, ND, NA)
assert abs(two_true / two_sum - 1) < 1e-6 and two_true < two_brooks


def radial_solution(charge, T, frozen=False):
    """Full nonlinear Poisson equation around a point charge.

    Returns w(r in nm), where y = charge * coulomb_length * w / r.
    With frozen=True the donors keep their unperturbed occupation.
    """
    mu, n, plus = neutral_state(T, SINGLE, NA)
    b = coulomb_length(T)
    strength = 4 * np.pi * (b * 1e-7)**3
    guess_length = screening_length(n if frozen else brooks(n, ND, NA), T) / b
    s = np.geomspace(0.01, 14 * guess_length, 500)

    def equations(s, w):
        y = charge * w[0] / s
        if frozen:
            extra = electrons(mu, y, T) - n
        else:
            extra = induced(mu, y, T, SINGLE)
        return np.vstack((w[1], s * strength * extra / charge))

    def ends(left, right):
        return np.array([left[0] - s[0] * left[1] - 1, right[0]])

    start = np.exp(-s / guess_length)
    result = solve_bvp(equations, ends, s,
                       np.vstack((start, -start / guess_length)),
                       tol=1e-6, max_nodes=20000)
    assert result.success
    return lambda r: result.sol(r / b)[0]


# A tiny charge: mobile and frozen donor occupation.
L100 = screening_length(brooks(n, ND, NA), 100)
L100_free = screening_length(n, 100)
mobile = radial_solution(1e-3, 100)
fixed = radial_solution(1e-3, 100, frozen=True)
for multiple in (0.5, 1, 2, 3):
    assert abs(mobile(multiple * L100) / np.exp(-multiple) - 1) < 3e-3
    assert abs(fixed(multiple * L100_free) / np.exp(-multiple) - 1) < 3e-3

print("INPUTS (rough, lightly doped beta-Ga2O3)")
print(f"mass {MASS} m_e, eps_r {EPS_R}, donor depth {1e3*DEPTH:.0f} meV, g = 2")
print(f"ND = {ND:.1e} cm^-3, NA = {NA:.1e} cm^-3")
print(f"largest relative error of n_eff against derivative: {worst:.0e}")
print("TABLE: densities in 1e15 cm^-3, lengths in nm")
print("T(K)  kT(meV)    n     ND+   donor term  n_eff    L    L(n only)")
for T in (100, 150, 200, 300, 450):
    _, nt, pt = neutral_state(T, SINGLE, NA)
    eff = brooks(nt, ND, NA)
    print(f"{T:4d}  {1e3*thermal_energy(T):6.2f}  {nt/1e15:6.2f}  {pt/1e15:6.2f}"
          f"  {(eff-nt)/1e15:8.2f}  {eff/1e15:7.2f}  "
          f"{screening_length(eff, T):5.1f}  {screening_length(nt, T):6.1f}")
print("DETAILS AT 100 K")
print(f"Nc = {band_states(100):.3e} cm^-3")
print(f"(Nc/g) exp(-Ed/kT) = {mass_action:.3e} cm^-3")
print(f"ionized fraction P = {P:.3f}, n_eff/n = {brooks(n, ND, NA)/n:.2f}")
print(f"second-order bracket = {second:.2e} cm^-3")
for y in (-1.0, -0.5, 0.5, 1.0):
    ratio = induced(mu, y, 100, SINGLE) / (brooks(n, ND, NA) * y)
    print(f"induced charge, full/linear, at e phi/kT = {y:+.1f}: {ratio:.3f}")
print("FREEZE-OUT AT 20 K")
print(f"n = {n_cold:.1e} cm^-3, n_eff = {cold_response:.2e} cm^-3")
print(f"NA(1-NA/ND) = {cold_limit:.2e} cm^-3")

print("NEGLECTED EFFECTS")
for T in (100, 300):
    mu_t, nt, pt = neutral_state(T, SINGLE, NA)
    eff = brooks(nt, ND, NA)
    L, b, kt = screening_length(eff, T), coulomb_length(T), thermal_energy(T)
    sphere = 4 * np.pi / 3 * (L * 1e-7)**3 * eff
    assert abs(sphere / (L / (3 * b)) - 1) < 1e-8
    ions = (pt + NA) * 1e-21
    rms = np.sqrt(2 * np.pi * ions * L) * b
    variance = quad(lambda r: 4 * np.pi * r**2 * ions
                    * (b * np.exp(-r / L) / r)**2, 1e-9, 30 * L,
                    points=[L, 5 * L])[0]
    assert abs(variance / rms**2 - 1) < 1e-5
    acceptor = radial_solution(-1.0, T)
    z = mp.findroot(lambda q: -mp.polylog(1.5, -q) - nt / band_states(T),
                    nt / band_states(T))
    degeneracy = 1 - float(mp.re(mp.polylog(0.5, -z) / mp.polylog(1.5, -z)))
    wave = 1e9 * const.hbar / np.sqrt(m_si * const.k * T)
    lowering = b * kt / L
    _, n_low, _ = neutral_state(T, [(ND, [(-DEPTH + lowering, 2)])], NA)
    print(f"{T} K: e^2/(4 pi eps kT) = {b:.1f} nm, L = {L:.1f} nm")
    print(f"  screening charges in sphere of radius L: {sphere:.2f}")
    print(f"  rms random potential energy: {1e3*rms*kt:.1f} meV = {rms:.2f} kT")
    print(f"  acceptor potential at r = L, full/linear: "
          f"{acceptor(L)/np.exp(-1):.3f}")
    print(f"  donor depth lowered by {1e3*lowering:.1f} meV: n = {n_low:.2e},"
          f" n_eff = {brooks(n_low, ND, NA):.2e} cm^-3")
    print(f"  degeneracy lowers dn/dy by {100*degeneracy:.2f} %")
    print(f"  hbar/sqrt(m kT) = {wave:.1f} nm, (that/L)^2 = {(wave/L)**2:.3f}")
    print(f"  field with drop kT/e across L: {kt/(L*1e-7)/1e6:.4f} MV/cm")
bohr = 1e9 * const.physical_constants["Bohr radius"][0] * EPS_R / MASS
print(f"hydrogenic donor radius: {bohr:.1f} nm")
print(f"100 K, half the donors at 110 meV: n = {n2:.2e} cm^-3")
print(f"  true n_eff = {two_true:.2e}, single-level form = {two_brooks:.2e} cm^-3")
print(f"100 K, eps_r = 12 instead of 10: L = "
      f"{screening_length(brooks(n, ND, NA), 100, 12.0):.1f} nm")
_, n450, _ = neutral_state(450, SINGLE, NA)
holes = (band_states(450) * band_states(450, HOLE_MASS)
         * np.exp(-GAP / thermal_energy(450)) / n450)
print(f"450 K, gap {GAP} eV, hole mass {HOLE_MASS:.0f}: holes {holes:.0e} cm^-3")
assert holes < 1e-6 * n450
print("tests ok")
```

Output:

```
INPUTS (rough, lightly doped beta-Ga2O3)
mass 0.28 m_e, eps_r 10.0, donor depth 45 meV, g = 2
ND = 2.0e+16 cm^-3, NA = 4.0e+15 cm^-3
largest relative error of n_eff against derivative: 2e-09
TABLE: densities in 1e15 cm^-3, lengths in nm
T(K)  kT(meV)    n     ND+   donor term  n_eff    L    L(n only)
 100    8.62    3.33    7.33      4.64     7.98   24.4    37.8
 150   12.93    9.57   13.57      4.36    13.94   22.6    27.3
 200   17.23   13.02   17.02      2.54    15.56   24.7    27.0
 300   25.85   15.11   19.11      0.85    15.96   29.9    30.7
 450   38.78   15.71   19.71      0.29    16.00   36.6    36.9
DETAILS AT 100 K
Nc = 7.155e+17 cm^-3
(Nc/g) exp(-Ed/kT) = 1.931e+15 cm^-3
ionized fraction P = 0.367, n_eff/n = 2.39
second-order bracket = 2.10e+15 cm^-3
induced charge, full/linear, at e phi/kT = -1.0: 0.878
induced charge, full/linear, at e phi/kT = -0.5: 0.939
induced charge, full/linear, at e phi/kT = +0.5: 1.078
induced charge, full/linear, at e phi/kT = +1.0: 1.197
FREEZE-OUT AT 20 K
n = 5.9e+05 cm^-3, n_eff = 3.20e+15 cm^-3
NA(1-NA/ND) = 3.20e+15 cm^-3
NEGLECTED EFFECTS
100 K: e^2/(4 pi eps kT) = 16.7 nm, L = 24.4 nm
  screening charges in sphere of radius L: 0.49
  rms random potential energy: 6.0 meV = 0.70 kT
  acceptor potential at r = L, full/linear: 1.040
  donor depth lowered by 5.9 meV: n = 4.84e+15, n_eff = 9.77e+15 cm^-3
  degeneracy lowers dn/dy by 0.16 %
  hbar/sqrt(m kT) = 5.6 nm, (that/L)^2 = 0.053
  field with drop kT/e across L: 0.0035 MV/cm
300 K: e^2/(4 pi eps kT) = 5.6 nm, L = 29.9 nm
  screening charges in sphere of radius L: 1.79
  rms random potential energy: 9.5 meV = 0.37 kT
  acceptor potential at r = L, full/linear: 1.037
  donor depth lowered by 4.8 meV: n = 1.53e+16, n_eff = 1.60e+16 cm^-3
  degeneracy lowers dn/dy by 0.14 %
  hbar/sqrt(m kT) = 3.2 nm, (that/L)^2 = 0.012
  field with drop kT/e across L: 0.0086 MV/cm
hydrogenic donor radius: 1.9 nm
100 K, half the donors at 110 meV: n = 1.55e+15 cm^-3
  true n_eff = 4.03e+15, single-level form = 5.56e+15 cm^-3
100 K, eps_r = 12 instead of 10: L = 26.8 nm
450 K, gap 4.8 eV, hole mass 10: holes 1e-30 cm^-3
tests ok
```
